Heat Division Between the Electrodes of a Coherent Junction, part 2

Two large electrodes, L and R, are joined by a small junction. How does the heat released under a bias divide between them? In the opening example, a silicon nanowire transistor at 300 K and 10 mV, the source (L) absorbs 12.9 nW and the drain (R) releases 40.5 nW.

The algebra uses atomic units. The bias is V = μ_L − μ_R, the difference of the electrochemical potentials; in electronvolts it equals the voltage in volts. J electrons pass from L to R per unit time. Q_L and Q_R are the heats released per unit time, negative for cooling. Electrons cross elastically and independently, with transmission τ summed over orbital channels, spin not included. Electrode occupations are the Fermi functions f_L and f_R.

At zero bias the common electrochemical potential is μ. Under bias, m = (μ_L + μ_R)/2, and ε = E − m is the electron energy measured from m. Further, f(ε) = 1/(exp(ε/kT) + 1), and a prime on f is an energy derivative.

The theorem's part (i) is

Q_L + Q_R = JV.

With D = Q_R − Q_L,

D = (2/π) ∫ ε τ (f_L − f_R) dε,

Q_L = (JV − D)/2,

Q_R = (JV + D)/2.

At equal temperatures, Lemma 3 gives

D = 2V k(V) + O(V³),

k(V) = (1/π) ∫ ε τ(ε,V) (−f′(ε)) dε.

Hence D = 2K₁V + o(V) and J = K₀V + o(V), with P = K₁/K₀ and

K_n = (1/π) ∫ (E − μ)ⁿ τ(E,0) (−f′(E)) dE.

**Corollary 1:** for a small T_L − T_R = δ without current, V = −Pδ/T.

**Remark (real wires):** if the circuit wires carry the mean energy P_w per electron above the local electrochemical potential, D = 2(P − P_w)J to linear order.

The time evolution test in the numerical output followed electrons in two chains of sites joined through two further sites, and compared the heats with these formulas.

**Corollary 2 (the next order).** If k has a derivative at V = 0, then

D = 2K₁V + CV² + o(V²), with C = 2k′(0).

If the junction is mirror symmetric, including its potential under bias, then D is odd in V and C = 0.

*Proof.* The first statement follows from k(V) = K₁ + k′(0)V + o(V) in D = 2V k(V) + O(V³). For the second, the mirror image of the junction at bias V is the same junction at bias −V, with L and R exchanged. Hence Q_L(−V) = Q_R(V) and Q_R(−V) = Q_L(V). Subtraction gives D(−V) = −D(V), which excludes a V² term. ∎

Mirror symmetry does not remove the linear term. Unequal heating at linear order needs a transmission that weights electrons above and below μ differently. If τ is even about μ, the integrand of K₁ is odd and K₁ = 0.

**Corollary 3 (cooling).** Let K₁ > 0 and K₀ > C. Through second order in V,

Q_L = −K₁V + (K₀ − C)V²/2.

*Proof.* Use Q_L = (JV − D)/2. The current is K₀V at linear order, so JV = K₀V² through second order. Insert this and the expansion of D. ∎

This approximation is negative for small positive V, vanishes at

V₀ = 2K₁/(K₀ − C),

and has its minimum halfway, at V₀/2, where

Q_L = −K₁²/(2(K₀ − C)).

For a mirror-symmetric junction C = 0 and V₀ = 2P. In general C enters at the same order as the shared electrical heat, so 2P alone is not a consistent estimate. Both estimates need V₀ to be small compared with kT.

**Lemma 4 (an ideal step).** Let τ be zero below the energy a, measured from μ, and constant above it. Then

P = a + kT ln(1 + exp(−a/kT))/f(a).

*Proof.* The constant cancels in K₁/K₀. The denominator is

∫ₐ^∞ (−f′) dε = f(a).

Integration by parts gives the numerator,

∫ₐ^∞ ε(−f′) dε = a f(a) + ∫ₐ^∞ f dε,

because εf vanishes at infinity. The function −kT ln(1 + exp(−ε/kT)) has derivative f, so the last integral is kT ln(1 + exp(−a/kT)). Division by f(a) completes the proof. ∎

For a barrier far above μ, both the logarithm and f(a) approach exp(−a/kT), and P approaches a + kT. Each carrier must climb the barrier and has on average kT to spare. At a = 0, P = 2kT ln 2. For a barrier far below μ, let u = exp(a/kT), which is small. Then ln(1 + 1/u) = −a/kT + ln(1 + u) ≈ −a/kT + u, and 1/f(a) = 1 + u. To first order in u,

P ≈ a + (−a + kT u)(1 + u) ≈ (kT − a)u.

P then vanishes exponentially, because electrons and vacancies near μ cross equally well.

**The nanowire**

The opening numbers belong to a wire 2.5 nm wide with a 10 nm channel. The wire is taken along a ⟨100⟩ direction with bulk parabolic masses, so four equivalent valleys conduct, with transport mass 0.19 electron masses. Energies are measured from the source potential μ_L = 0, so μ_R = −V. The source band bottom is at −0.10 eV and the nominal barrier top at −0.065 eV. The potential energy is

U(x) = −0.10 eV + 0.035 eV · g(x) − V s(x),

s(x) = [1 + tanh((x − 5 nm)/w)]/2,

g(x) = [tanh((x + 5 nm)/w) − tanh((x − 5 nm)/w)]/2,

with w = 1.5 nm. The model thus keeps the barrier fixed relative to the source, and the voltage falls at the drain end. This is a simplification, and its limits are discussed in the last section. The transmission comes from the wave equation in this potential and includes tunnelling and reflection.

At 300 K, kT = 0.02585 eV. The thermal integrals for one valley, without the factor 1/π, are 0.9106 for K₀ and 0.007582 eV for K₁. Their ratio is

P = 0.007582 eV/0.9106 = 0.00833 eV.

A thermovoltage calculation with temperature differences of ±2 K gives the same P to the printed digits, and so does the heat difference at ±0.2 mV. The corresponding thermopower is −0.00833 V/300 K, or about −28 µV/K.

The ideal step gives 0.00743 eV, about 11 percent less than the wave result. The cause can be read from the integrals. The step has f(a) = 0.9251 in place of 0.9106, and the numerator of its P is 0.925 × 0.00743 eV = 0.00688 eV in place of 0.00758 eV. The wave calculation therefore has a K₀ smaller by 0.0145 and a K₁ larger by 0.0007 eV. Two effects contribute. Tunnelling below the top supplies 0.4 percent of the conductance, which adds about 0.004 to K₀ at energies near −0.07 eV. Reflection above the top must then remove about 0.0145 + 0.004 ≈ 0.018 from K₀, at a mean energy of about −(0.0007 + 0.004 × 0.07) eV/0.018 ≈ −0.05 eV. Reflection thus removes carriers below μ and so raises the mean energy of the rest.

The conductance is 282.2 µS. Division by 0.9106 gives 309.9 µS for four fully open valleys, which is the factor that converts the integrals. The linear law is

D = 2 × 309.9 µS × 0.007582 V × V = (4.70 µW/V) V.

At 10 mV this is 47.0 nW. The second-order coefficient is C = 60.3 µW/V², found both from D at opposite biases and from the derivative of the transmission. It adds 6.0 nW, for a total of 53.0 nW. The full integral gives 53.4 nW. With JV = 27.6 nW,

Q_L = (27.6 − 53.4)/2 nW = −12.9 nW,

Q_R = (27.6 + 53.4)/2 nW = 40.5 nW.

These are the heats of the opening paragraph.

The sign and size of C follow from the fixed barrier. The mean potential is m = −V/2, so the barrier top measured from m is a + V/2, with a = −0.065 eV. It rises with V and cuts off more carriers below m. For an ideal step, the derivative of ∫ε(−f′)dε with respect to its lower limit is −a(−f′(a)). Half of this enters k′(0), and C = 2k′(0) becomes |a|(−f′(a)) in units of the conversion factor. With −f′(a) = 2.68 per eV this gives 0.065 × 2.68 × 309.9 ≈ 54 µW/V², close to the wave result.

The calculated heats at other biases are:

2 mV: source −4.26 nW, drain 5.38 nW, linear D 9.40 nW, full D 9.64 nW.

20 mV: source −6.77 nW, drain 114.6 nW, linear D 94.0 nW, full D 121.4 nW.

50 mV: source 84.5 nW, drain 518 nW, linear D 235 nW, full D 434 nW.

At 2 mV the linear law is 2.5 percent below the full difference. At 50 mV, about twice kT, it gives little more than half of it.

Source cooling ends at 23.9 mV. The estimate 2P is 16.7 mV. Corollary 3 gives 4.70/(282.2 − 60.3) V = 21.2 mV, which is closer. The rest comes from higher orders, since this bias is not small compared with kT. The predicted strongest cooling is (2.35 µW/V)²/(2 × 221.9 µS) = 12.4 nW at 10.6 mV, consistent with the 12.9 nW calculated at 10 mV.

At 0.5 V the model gives 307 nW in the source and 9423 nW in the drain, or 97 percent of the heat in the drain. The linear law would give D = 2350 nW, while the full value is 9115 nW. The current is 19.46 µA, so the source heat per electron is 307 nW/19.46 µA = 0.016 eV. The carriers leave on average 0.016 eV below μ_L and bring nearly the whole 0.5 eV to the drain. This division follows from ballistic transport at large bias, and the linear Peltier law does not describe it.

**The model beside a real transistor**

The parameters are rough values for a silicon nanowire transistor. A width of 2.5 nm is small for a practical device, and the source density of 2.8 × 10²⁰ cm⁻³ is near the upper end of practical doping. With the barrier top 0.065 eV below μ_L, the channel holds about 1.4 electrons per nm at small bias, so the gate must be strongly switched on. In a silicon dioxide gate insulator the field at the wire would be about 7 MV/cm, which is not far below breakdown. Supply voltages are several tenths of a volt, so the small-bias rows describe the linear region of the transistor and not its usual on-state with full drain voltage. The assumption most clearly broken is elastic transport. With a rough phonon emission rate of 10¹³ per second, a phonon energy of 0.063 eV, a transit time of about 29 fs and a share of 0.16 of the carriers able to emit at small bias, the energy emitted in the channel is

0.16 × 0.29 × 0.063 eV ≈ 0.003 eV per carrier.

This is about a third of P, so energy exchange with phonons is not negligible. The figure is rough, because the emission rate is uncertain, and it counts emission only. It is not the net heat left in the channel: to first order in V the extra carriers act like a small shift of the electrochemical potential there, for which emission and absorption balance. At 0.5 V the carriers can emit more phonons before they reach the drain electrode, and the model does not give the share of heat released there.

The fixed barrier is a further idealisation. Under bias fewer electrons enter the channel from the drain. In a wire this strongly switched on, the quantum capacitance of the channel, the change of its charge with the barrier height, is about 2 nF/m, several times the roughly 0.4 nF/m of a 1 nm silicon dioxide layer around the wire. The gate then holds the channel charge more nearly constant than the channel potential, so the barrier must sink until the source makes up most of the loss. If the charge were held exactly, the sinking at small bias would be V/2, and the barrier would stay fixed relative to m. A real gate lets the barrier sink by less, namely by V/2 times the ratio of the quantum capacitance to the sum of the two capacitances. This leaves P and the linear law unchanged but reduces C, to about a fifth for 1 nm of silicon dioxide. A thinner or higher-permittivity insulator holds the barrier more firmly and leaves more of C. With C neglected and JV = K₀V² = 28.2 nW, the source heat at 10 mV is (28.2 − 47.0)/2 nW = −9.4 nW instead of −12.9 nW, and cooling ends near 2P, at about 17 mV. At 0.5 V the drain sends almost no electrons into the channel, and the barrier would sink below the source band bottom. The heats given for that bias therefore belong to the fixed-barrier model only.

Other changes were calculated one at a time, with the remaining parameters held fixed. The next subband and the other valleys raise P to 0.0093 eV, or by 12 percent. A transport mass 20 percent larger lowers P by less than 1 percent. Barrier lowering of 0.1 eV per volt of drain bias, which is less than the sinking just described, reduces D at 50 mV by 7.9 percent. At 360 K, with the band and barrier energies fixed relative to μ_L, P is 0.0131 eV, which is 58 percent more than at 300 K. Temperature is thus the largest of these four changes.

Elastic scattering by disorder or rough walls is also allowed by the theorem, but the smooth potential used here contains only reflection at the barrier. A rough mobility of 200 cm²/Vs corresponds to a mean free path of about 15 nm. The usual estimate for backscattering multiplies the transmission by 15/(15 + 10) = 0.60. If this factor does not depend on energy, J, Q_L and Q_R all fall to 0.60 of their values while P stays the same. An energy-dependent factor changes P as well, and the change can be large. If the mean free path grows in proportion to the kinetic energy above the barrier top, as for acoustic phonons in one dimension, fast carriers are favoured and P roughly doubles. The value 0.0083 eV therefore belongs to the channel without such scattering.

The place of release also needs care. Q_L and Q_R are totals for everything between the channel and wires of negligible Peltier coefficient. In a real device the doped silicon has a Peltier coefficient of its own. For bulk silicon at this density, with a Fermi energy E_F of about 0.14 eV above the band bottom and scattering by acoustic phonons, the mean energy per electron is roughly (π²/3)(kT)²/E_F ≈ 0.016 eV. At this density scattering by ionised dopants matters at least as much, and since it favours fast electrons it makes the value larger. Even the acoustic estimate exceeds P = 0.0083 eV. By the remark on real wires, the source end of the channel would then be heated at linear order, and the cooling would appear where the doped silicon meets the metal. Other scattering laws in the doped silicon, and scattering in the channel itself, give other values, so the model does not settle the sign of the heat at the channel end itself. The calculation therefore gives the division of heat between the two sides of the channel and does not give a temperature map.

The numerical output below lists the quantities at each bias and the sizes of the neglected effects.

Numbers as computed

```
TIME EVOLUTION TEST (hopping = 1, hbar = 1, one spin)
bias 0.6, kT_L 0.15, kT_R 0.25, sites per lead 400
heat rate L: dynamics 0.013037, formula 0.013037
heat rate R: dynamics 0.017960, formula 0.017960
sum of heats 0.030997, J*V 0.030997
small bias 0.05, kT 0.15: P dynamics 0.04998, K1/K0 0.04982
SILICON NANOWIRE, rough typical parameters
width 2.5 nm, channel 10.0 nm, edge length 1.5 nm
transport mass 0.19 m_e, heavy mass 0.92 m_e, valleys 4
source band bottom -0.1 eV, barrier top -0.065 eV from mu_L
temperature 300 K, kT 0.02585 eV
source density 2.78e+20 cm^-3
K0 0.9106 (dimensionless), K1 0.007582 eV (without 1/pi)
conductance 282.2 uS
P from K1/K0 0.008327 eV
P from thermovoltage 0.008327 eV
P from heat difference 0.008327 eV
P for ideal step at barrier top 0.007434 eV
V^2 coefficient: direct 60.29 uW/V^2, formula 60.29 uW/V^2
bias V | current uA | Q_L nW | Q_R nW | sum nW | Q_R-Q_L nW | linear nW
0.002 |   0.5623 |    -4.260 |     5.384 |     1.125 |     9.644 |     9.400
0.010 |   2.7645 |   -12.891 |    40.535 |    27.645 |    53.426 |    46.999
0.020 |   5.3909 |    -6.768 |   114.585 |   107.817 |   121.353 |    93.998
0.050 |  12.0531 |    84.539 |   518.115 |   602.654 |   433.577 |   234.995
0.500 |  19.4607 |   307.448 |  9422.912 |  9730.361 |  9115.464 |  2349.954
source cooling ends at 0.02392 V; estimate 2P 0.01665 V
SIZE OF NEGLECTED EFFECTS
next subband 0.196 eV up, other valleys 0.251 eV up
P with these subbands 0.009341 eV
P with mass 20 percent heavier 0.008263 eV
P at 360 K 0.013116 eV
barrier lowering 0.1 eV per V: difference at 0.05 V changes by -7.9 percent
mobility 200 cm2/Vs (rough): mean free path 15.1 nm, elastic factor 0.60
phonon 0.063 eV, emission rate 1e+13 1/s (rough)
channel transit time 28.8 fs
share of carriers allowed to emit at small bias 0.160
energy lost in channel per carrier, rough upper size 0.00291 eV
included in model: share of conductance below barrier top 0.0042
```
